# Surfactant rinses: when the Gibbs prefactor is 2RT or RT

**Q:** I follow a rinse bath by its surface tension. I plot tension \(\gamma\) against \(\ln c\), where \(c\) is the surfactant concentration, and divide the slope by \(-RT\) to get the adsorption. My surfactant is a sodium salt, Na⁺S⁻. Some baths contain NaCl and some do not, but one surfactant should have one prefactor. What could be wrong with that?

**A:** The plot has one surfactant on its axis, but the surface responds to every ion whose chemical potential changes. Start from the excess energy of the interface, with \(n_i\) the excess amount of species \(i\) and \(A\) the area:

\[
dU=T\,dS+\gamma\,dA+\sum_i\mu_i\,dn_i .
\]

Since \(U\) is proportional to the size of the interface at fixed intensive variables, \(U=TS+\gamma A+\sum_i\mu_i n_i\). Differentiating this and subtracting the first equation leaves

\[
0=S\,dT+A\,d\gamma+\sum_i n_i\,d\mu_i .
\]

At constant temperature, with \(\Gamma_i=n_i/A\),

\[
d\gamma=-\sum_i\Gamma_i\,d\mu_i .
\]

I place the dividing surface so that the excess of water is zero. Water then drops out, and the sum runs over S⁻, Na⁺ and, if present, Cl⁻. I assume equilibrium, full dissociation in the bulk, and a concentration below micelle formation.

**Q:** Without NaCl, then, I have two ions. But sodium isn't surface active. Why should it count?

**A:** Because the interface as a whole is neutral. The adsorbed S⁻ attracts an excess of Na⁺ beneath it, and far from the surface the field vanishes. Gauss's law then requires zero total charge:

\[
\Gamma_{\rm Na}=\Gamma_{\rm S}+\Gamma_{\rm Cl}.
\]

Without salt, \(\Gamma_{\rm Cl}=0\), so \(\Gamma_{\rm Na}=\Gamma_{\rm S}\). Both bulk concentrations equal \(c\). For ideal ions \(\mu_i=\mu_i^\circ+RT\ln(c_i/c^\circ)\), so both chemical potentials change by \(RT\,d\ln c\):

\[
d\gamma=-RT(\Gamma_{\rm S}+\Gamma_{\rm Na})\,d\ln c
=-2RT\,\Gamma_{\rm S}\,d\ln c .
\]

Let me define a prefactor \(n\) by \(d\gamma=-nRT\,\Gamma_{\rm S}\,d\ln c\). Here \(n=2\).

**Q:** Suppose most of the sodium is bound tightly to the adsorbed layer. Wouldn't the pairs act as neutral molecules and bring \(n\) back to 1?

**A:** No. \(\Gamma_{\rm Na}\) counts bound sodium and diffuse sodium alike. Binding at the surface changes how much surfactant adsorbs, but each adsorbed S⁻ still brings one Na⁺ from a bulk where both are free ions.

**Q:** Now add NaCl. I suppose it screens the charge, the sodium excess disappears, and \(n\) becomes 1.

**A:** The limit is right, but the sodium excess does not disappear. Hold the salt concentration \(c_s\) fixed while \(c\) varies. The bulk sodium concentration is \(c+c_s\), and

\[
d\ln(c+c_s)=\frac{dc}{c+c_s}
=\frac{c}{c+c_s}\,d\ln c=x\,d\ln c,
\qquad x=\frac{c}{c+c_s}.
\]

The chloride concentration is constant, so \(d\mu_{\rm Cl}=0\) for ideal ions. Therefore

\[
d\gamma=-RT(\Gamma_{\rm S}+x\Gamma_{\rm Na})\,d\ln c,
\qquad
n=1+x\,\frac{\Gamma_{\rm Na}}{\Gamma_{\rm S}} .
\]

When in excess, the salt acts as a reservoir that holds the sodium chemical potential nearly constant. This argument covers a salt that shares the counterion; a salt with another cation needs its own count of the ions. If \(c_s\gg c\), then \(x\to0\) and \(n\to1\), provided the ratio \(\Gamma_{\rm Na}/\Gamma_{\rm S}\) stays bounded.

**Q:** Does it? Chloride is repelled from the surface, so the two excesses are no longer equal.

**A:** A Poisson–Boltzmann diffuse layer gives a bound. Let \(I=c+c_s\), let \(\psi\) be the potential, and let \(y=-F\psi/RT\), which is positive near the negative surface and equals \(Y\) at it. Sodium has the local concentration \(Ie^y\), and the anions together have \(Ie^{-y}\). Poisson's equation, with permittivity \(\varepsilon\), becomes

\[
y''=\frac{F^2I}{\varepsilon RT}(e^y-e^{-y})=\kappa^2\sinh y,
\qquad \kappa^2=\frac{2F^2I}{\varepsilon RT}.
\]

Multiply by \(y'\) and integrate from the bulk, where \(y=y'=0\):

\[
(y')^2=2\kappa^2(\cosh y-1)=4\kappa^2\sinh^2(y/2),
\qquad y'=-2\kappa\sinh(y/2).
\]

The minus sign makes \(y\) decay away from the surface. Using \(dz=-dy/[2\kappa\sinh(y/2)]\) and \(e^y-1=2e^{y/2}\sinh(y/2)\), the diffuse sodium excess is

\[
a=I\int_0^\infty(e^y-1)\,dz
=\frac I\kappa\int_0^Y e^{y/2}\,dy
=\frac{2I}{\kappa}(e^{Y/2}-1).
\]

Similarly, \(1-e^{-y}=2e^{-y/2}\sinh(y/2)\) gives the total anion deficit

\[
d=I\int_0^\infty(1-e^{-y})\,dz
=\frac{2I}{\kappa}(1-e^{-Y/2})=a\,e^{-Y/2}<a .
\]

Chloride makes up a fraction \(1-x\) of the bulk anions, so \(\Gamma_{\rm Cl}=-(1-x)d\). If \(b\) is the bound sodium, then \(\Gamma_{\rm Na}=a+b\), and neutrality gives

\[
\frac{\Gamma_{\rm Na}}{\Gamma_{\rm S}}
=\frac{a+b}{a+b+(1-x)d}.
\]

Since \(0<d<a+b\), this ratio lies between \(1/(2-x)\) and 1. In this model, then,

\[
1+\frac{x}{2-x}\le n\le1+x .
\]

Both sides tend to 1 in excess salt. The simple rule \(n=1+x\) neglects chloride exclusion.

**Q:** I'd like to see this in a case where the tension isn't obtained from the Gibbs equation itself.

**A:** Let the surface have \(\Gamma_\infty\) sites per area, in moles. A site may be empty, hold S⁻, or hold S⁻ with a bound Na⁺. The relative weights are

\[
1,\qquad \zeta_1=Kc\,e^{-Y},\qquad \zeta_2=KK_b\,c(c+c_s).
\]

The factor \(e^{-Y}\) is the electrical cost of bringing an anion to the surface; the neutral pair has none. For independent sites the grand potential per area is \(-RT\Gamma_\infty\ln(1+\zeta_1+\zeta_2)\), so the layer's surface pressure is the same expression with a plus sign. The value of \(Y\) follows from equating the charge of the unpaired S⁻ to that of the diffuse layer:

\[
\frac{F\Gamma_\infty\zeta_1}{1+\zeta_1+\zeta_2}
=\frac{\varepsilon RT}{F}\,|y'(0)| .
\]

In the diffuse layer with field \(E\), the normal pressure is the local pressure minus \(\varepsilon E^2/2\), and the tangential pressure is the local pressure plus \(\varepsilon E^2/2\). Tension is the integral of normal minus tangential pressure, so

\[
\gamma=\gamma_0-RT\Gamma_\infty\ln(1+\zeta_1+\zeta_2)
-\int_0^\infty\varepsilon E^2\,dz .
\]

I differentiate this tension numerically and compare the slope with a separate count of the ions.

Take 298.15 K, \(\gamma_0=72\) mN/m, relative permittivity 78.4, \(\Gamma_\infty=4.50\) µmol/m², \(K=150\) m³/mol and \(K_b=8.0\times10^{-4}\) m³/mol. These are rough values for a surfactant like sodium dodecyl sulfate. At \(c=4\) mM without salt, \(\gamma=52.5\) mN/m and the slope is \(-16.215\) mN/m. With \(RT=2479\) J/mol,

\[
\Gamma_{\rm S}=\frac{16.215\times10^{-3}}{2\times2479}
=3.27\times10^{-6}\ {\rm mol/m^2}.
\]

The ion count also gives 3.27 µmol/m² for both S⁻ and Na⁺. Of that sodium, 2.29 µmol/m² is bound, yet \(n=2.0000\). The area per surfactant, \(1/(N_A\Gamma_{\rm S})\), is 0.508 nm².

**Q:** And my usual \(RT\)?

**A:** It gives 6.54 µmol/m², or 0.254 nm² per surfactant. That is more surfactant than the model has sites for.

Now take \(c=0.5\) mM with \(c_s\) fixed at 100 mM. The count gives \(\Gamma_{\rm S}=4.013\), \(\Gamma_{\rm Na}=3.855\) and \(\Gamma_{\rm Cl}=-0.159\) µmol/m². The sodium excess is still large, but

\[
n=1+\frac{0.5}{100.5}\times\frac{3.855}{4.013}=1.0048 ,
\]

which agrees with the mechanical slope, \(-9.996\) mN/m. Reading that slope with \(RT\) gives 4.03 µmol/m² and 0.412 nm², close to the counted 0.414 nm². Reading it with \(2RT\) gives 2.02 µmol/m² and 0.824 nm², an error of a factor of two in the other direction.

**Q:** What if the salt is neither absent nor in large excess?

**A:** Use the full expression. At \(c=0.5\) mM in the same model, with salt held fixed in each case, \(c_s/c=0.01\) gives \(n=1.99\), a ratio of 1 gives 1.49, 10 gives 1.09, and 100 gives 1.01.

**Q:** Then for my salty bath I use \(RT\), and as I rinse it with pure water I follow the tension down the dilution series.

**A:** That series does not hold the salt fixed. Pure water dilutes surfactant and salt together, so \(c_s/c\) stays constant and all three ions have the same \(d\ln c_i=d\ln c\). Neutrality then gives

\[
n=\frac{\Gamma_{\rm S}+\Gamma_{\rm Na}+\Gamma_{\rm Cl}}{\Gamma_{\rm S}}
=\frac{2\Gamma_{\rm Na}}{\Gamma_{\rm S}} .
\]

For the salty bath this is \(2\times3.855/4.013=1.92\), even though salt is in 200-fold excess. The bound above places this prefactor between \(2/(2-x)\) and 2, so its value depends on how strongly the surface is charged. In the same model it is 1.82 with \(K_b=0\), and it falls to 1.31 at \(c=0.0005\) mM in 100 mM salt, where the layer is sparse. For your bath, using \(RT\) therefore requires the excess NaCl to stay at a constant concentration.

The difference shows in the tension. Starting from 43.4 mN/m, twofold dilution with pure water raises it to 55.3 mN/m. Twofold dilution of the surfactant with the salt kept at 100 mM raises it to 50.0 mN/m.

**Q:** How far can I trust these prefactors in a real bath, where the ions aren't ideal?

**A:** The thermodynamic relation uses activities. If all the ions share one activity coefficient \(f\), then \(d\mu_i=RT(d\ln c_i+d\ln f)\), which changes the prefactor by

\[
\Delta n=\frac{\sum_i\Gamma_i}{\Gamma_{\rm S}}\frac{d\ln f}{d\ln c}
=\frac{2\Gamma_{\rm Na}}{\Gamma_{\rm S}}\frac{d\ln f}{d\ln c}.
\]

I estimated \(f\) from the extended Debye–Hückel formula with a closest approach of 0.4 nm, keeping the model's ion excesses. For 4 mM without salt, \(\Delta n=-0.063\), so the prefactor of \(d\ln c\) is about 1.94; the factor 2 belongs to \(d\ln(fc)\). With fixed 100 mM salt the ionic strength hardly changes, and \(\Delta n=-0.0009\). On pure-water dilution of the salty bath, \(\Delta n=-0.18\), which lowers 1.92 to about 1.74. At this ionic strength the last digit depends on the formula: a closest approach of 0.3 to 0.5 nm gives 1.71 to 1.77, and Pitzer parameters for NaCl give \(\Delta n=-0.16\) and 1.76. Salt also raises the tension of water itself, by roughly 1.6 mN/m per mol/L, which shifts that last prefactor by a further \(-0.016\) if the same rise holds under the adsorbed layer; this shift scales as \(1/\Gamma_{\rm S}\) and grows at low coverage.

The point-ion picture is strained near the surface, where the model's sodium concentration is about 3 mol/L. Giving the ions a rough hydrated size of 0.7 nm in a lattice model changes the salt-free tension by only \(+0.20\) mN/m, and that of the salty bath by about \(-0.5\) mN/m. In that model an ion displaces water, and I count the excesses from the plane of the adsorption sites. The chemical potential that then enters is that of the ion relative to the water it displaces, \(\mu_i=\mu_i^\circ+RT\ln\{c/[c^\circ(1-\phi)]\}\), with bulk ion volume fraction \(\phi\propto c\). Hence \(d\mu_i=RT\,d\ln c/(1-\phi)\) and \(n=2/(1-\phi)\), here 2.003 without salt. This departure comes from the choice of plane: referred to the surface of zero water excess, the excess is \(\Gamma_{\rm S}/(1-\phi)\) and \(n\) is again 2.

For sodium dodecyl sulfate, micelles form at roughly 8 mM in pure water and at a concentration several times lower in 100 mM NaCl, so both examples are meant to lie below that limit. A moving bubble may not have reached adsorption equilibrium, and a surface-active impurity adds its own \(\Gamma_i\,d\mu_i\). I have not sized either effect. For the salty bath, the largest departure sized here is letting the salt dilute with the surfactant, which moves \(n\) from 1.00 to 1.92 before the activity correction.

**Q:** So before I divide by anything, I need to know what happened to the salt between one point on my plot and the next.

**A:** Yes, and its concentration relative to the surfactant. The numerical output below lists the ion excesses and slopes for both baths.

## Computed values

```
Temperature 298.15 K; RT = 2479.0 J/mol
Relative permittivity 78.4 (rough)
Water tension 72.0 mN/m (rough)
Site capacity 4.50 umol/m2 (rough)
K = 150 m3/mol; K_b = 8.0e-04 m3/mol (rough)
NO SALT: c = 4.0 mM, c_s = 0 mM
  tension 52.50 mN/m
  surface potential -168.4 mV; Y = 6.555
  Gamma_S  3.2705 umol/m2
  Gamma_Na 3.2705 umol/m2
    of which bound 2.2895 umol/m2
  Gamma_Cl -0.0000 umol/m2
  slope d tension/d ln c -16.215 mN/m
  prefactor n = 2.0000
  true area per surfactant 0.508 nm2
  read with 1RT: 6.541 umol/m2, 0.254 nm2
  read with 2RT: 3.271 umol/m2, 0.508 nm2
  activity shift of n -0.0634
  Na+ contact concentration 2.81 mol/L
SALT: c = 0.5 mM, c_s = 100 mM
  tension 43.38 mN/m
  surface potential -90.3 mV; Y = 3.515
  Gamma_S  4.0133 umol/m2
  Gamma_Na 3.8546 umol/m2
    of which bound 2.9299 umol/m2
  Gamma_Cl -0.1587 umol/m2
  slope d tension/d ln c -9.996 mN/m
  prefactor n = 1.0048
  true area per surfactant 0.414 nm2
  read with 1RT: 4.032 umol/m2, 0.412 nm2
  read with 2RT: 2.016 umol/m2, 0.824 nm2
  activity shift of n -0.0009
  Na+ contact concentration 3.38 mol/L
c = 0.5 mM, fixed salt: c_s/c, n, rule 1+x
    0.00  2.0000  2.0000
    0.01  1.9898  1.9901
    0.10  1.9069  1.9091
    1.00  1.4933  1.5000
   10.00  1.0888  1.0909
  100.00  1.0096  1.0099
  200.00  1.0048  1.0050
Pure-water dilution of SALT bath: n = 1.9209
  activity shift of n -0.1783
Twofold dilution, pure water: 55.31 mN/m
Twofold dilution, 100 mM brine: 50.00 mN/m
Salt raises water tension 1.6 mN/m per mol/L (rough)
  shift of n on pure-water dilution -0.0161
Ion size 0.7 nm (rough), NO SALT:
  tension change +0.20 mN/m
  n = 2.0033
```
